# Wall Energy of Pbca Read as Alternating Pca2_1 Half-Periods: test program

```python
"""
Result under test: if Pbca lies below Pca2_1 by delta per formula unit (f.u.),
the energy per wall area of the dense wall array is
    sigma_eff = -n*delta/A = -delta*d/omega,
n = f.u. per half-period, A = wall area per cell, d = half-period thickness,
omega = volume per f.u.  It equals the isolated-wall energy only when walls do
not interact.  Symmetry operations supply n and the number of walls; a chain
of signs s_i = +1 or -1 (polarization of each half-period), with energy
    E = sum(J1*s_i*s_(i+1) + J2*s_i*s_(i+2)),
tests the energy conversion and the effect of wall interactions.
Energies are in meV and lengths in angstrom unless a name says otherwise.
"""
import itertools
import numpy as np
from scipy.constants import e as electron_charge, angstrom

# ---------- symmetry: contents and polarity of the two half-periods ----------
# Each operation is (diagonal signs, fractional shift); x is the doubled axis.
pbca = [((1, 1, 1), (0, 0, 0)), ((-1, -1, 1), (.5, 0, .5)),
        ((-1, 1, -1), (0, .5, .5)), ((1, -1, -1), (.5, .5, 0)),
        ((-1, -1, -1), (0, 0, 0)), ((1, 1, -1), (.5, 0, .5)),
        ((1, -1, 1), (0, .5, .5)), ((-1, 1, 1), (.5, .5, 0))]
pca21 = [((1, 1, 1), (0, 0, 0)), ((-1, -1, 1), (0, 0, .5)),
         ((1, -1, 1), (.5, 0, 0)), ((-1, 1, 1), (.5, 0, .5))]


def act(operation, point):
    signs, shift = operation
    return (np.array(signs) * point + np.array(shift)) % 1.0


def is_closed(group):
    """Check that every product of two operations is again in the group."""
    members = {(tuple(s), tuple(float(v) for v in t)) for s, t in group}
    for (s1, t1), (s2, t2) in itertools.product(group, repeat=2):
        signs = tuple(int(v) for v in np.array(s1) * np.array(s2))
        shift = (np.array(s1) * np.array(t2) + np.array(t1)) % 1.0
        if (signs, tuple(float(v) for v in shift)) not in members:
            return False
    return True


def same_periodic_set(first, second):
    difference = first[:, None, :] - second[None, :, :]
    difference -= np.round(difference)
    distance = np.linalg.norm(difference, axis=2)
    return (distance.min(axis=0).max() < 1e-9
            and distance.min(axis=1).max() < 1e-9)


assert is_closed(pbca) and is_closed(pca21)

rng = np.random.default_rng(4)
atoms_per_half = []
for species in ("Hf", "O", "O"):          # three general orbits make HfO2
    seed = rng.uniform(0.03, 0.47, 3)     # generic position
    vector = rng.uniform(0.2, 1.0, 3)     # generic polar vector on the atom
    orbit = np.array([act(op, seed) for op in pbca])
    vectors = np.array([np.array(op[0]) * vector for op in pbca])
    in_first = orbit[:, 0] < 0.5
    atoms_per_half.append((species, int(in_first.sum())))
    assert in_first.sum() == (~in_first).sum()
    sum_first = vectors[in_first].sum(axis=0)
    sum_second = vectors[~in_first].sum(axis=0)
    assert np.allclose(sum_first[:2], 0) and abs(sum_first[2]) > 0.1
    assert np.allclose(sum_first, -sum_second)
    # Repeat the first slab alone; its normal becomes the b axis of Pca2_1.
    slab = orbit[in_first].copy()
    slab[:, 0] *= 2.0
    slab = slab[:, [1, 0, 2]]
    for op in pca21:
        image = np.array([act(op, p) for p in slab])
        assert same_periodic_set(image, slab)

hf_per_half = sum(k for name, k in atoms_per_half if name == "Hf")
o_per_half = sum(k for name, k in atoms_per_half if name == "O")
assert o_per_half == 2 * hf_per_half
n_fu = hf_per_half

# Images of the wall plane x = 0 under the group: both walls are equivalent.
wall_planes = sorted({float(act(op, np.zeros(3))[0]) for op in pbca})
assert wall_planes == [0.0, 0.5]
n_walls = len(wall_planes)

# ---------- conversion for the chosen round parameters ----------
delta = 30.0
edge_y, edge_z, thickness = 5.0, 5.0, 5.0
area = edge_y * edge_z
omega = area * thickness / n_fu
sigma = -delta * thickness / omega
to_mj_m2 = 1e-3 * electron_charge / angstrom**2 * 1e3

# Energy balance of the whole Pbca cell, carried out in SI units.
cell_gain_joule = 2 * n_fu * delta * 1e-3 * electron_charge
total_wall_area_m2 = n_walls * (edge_y * angstrom) * (edge_z * angstrom)
sigma_si = -cell_gain_joule / total_wall_area_m2 * 1e3
assert np.isclose(sigma * to_mj_m2, sigma_si, rtol=1e-12)


# ---------- sign chain: dense array against isolated walls ----------
def chain_energy(signs, j1, j2):
    signs = np.asarray(signs)
    return (j1 * signs * np.roll(signs, -1, axis=-1)
            + j2 * signs * np.roll(signs, -2, axis=-1)).sum(axis=-1)


def domain_ring(domain, length):
    return np.array([1 if (i // domain) % 2 == 0 else -1
                     for i in range(length)])


def wall_count(signs):
    return (signs != np.roll(signs, -1, axis=-1)).sum(axis=-1)


def excess_per_wall(signs, j1, j2):
    uniform = chain_energy(np.ones(len(signs), dtype=int), j1, j2)
    return (chain_energy(signs, j1, j2) - uniform) / wall_count(signs)


j1 = n_fu * delta / 2
all_rings = np.array(list(itertools.product((-1, 1), repeat=12)))
cases = [("none", 0.0), ("repulsive", 10.0), ("attractive", -40.0)]
results = []
for label, j2 in cases:
    dense_ring = domain_ring(1, 24)
    uniform_ring = np.ones(24, dtype=int)
    measured_delta = (chain_energy(uniform_ring, j1, j2)
                      - chain_energy(dense_ring, j1, j2)) / (24 * n_fu)
    assert np.isclose(measured_delta, delta)
    dense = excess_per_wall(dense_ring, j1, j2)
    double = excess_per_wall(domain_ring(2, 24), j1, j2)
    isolated = excess_per_wall(domain_ring(20, 40), j1, j2)
    interaction = dense - isolated
    assert np.isclose(dense, sigma * area)
    assert np.isclose(isolated, -2 * j1 - 4 * j2)
    assert np.isclose(interaction, 4 * j2)
    assert np.isclose(double, isolated)
    # The alternating arrangement and its reversal are the only ground states.
    energies = chain_energy(all_rings, j1, j2)
    alternating = chain_energy(domain_ring(1, 12), j1, j2)
    assert np.isclose(energies.min(), alternating)
    assert np.isclose(energies, energies.min()).sum() == 2
    results.append((label, j2, dense, double, isolated, interaction))

# Without interactions every arrangement obeys the same energy per wall.
free_excess = (chain_energy(all_rings, j1, 0.0)
               - chain_energy(np.ones(12, dtype=int), j1, 0.0))
assert np.allclose(free_excess, wall_count(all_rings) * sigma * area)

# Energy per f.u. of domains m half-periods thick, without interactions.
domain_energies = []
for m in (1, 2, 4):
    ring = domain_ring(m, 24)
    value = (chain_energy(ring, j1, 0.0)
             - chain_energy(np.ones(24, dtype=int), j1, 0.0)) / (24 * n_fu)
    assert np.isclose(value, -delta / m)
    domain_energies.append((m, value))

# The isolated-wall energy changes sign at J2 = -J1/2.
j2_critical = -j1 / 2
probe = domain_ring(20, 40)
assert abs(excess_per_wall(probe, j1, j2_critical)) < 1e-9
assert excess_per_wall(probe, j1, j2_critical - 1) > 0
assert excess_per_wall(probe, j1, j2_critical + 1) < 0
critical_interaction = (excess_per_wall(domain_ring(1, 24), j1, j2_critical)
                        - excess_per_wall(probe, j1, j2_critical))
assert np.isclose(critical_interaction, sigma * area)

# ---------- numbers for the text ----------
print(f"energy advantage of Pbca: {delta:.1f} meV per f.u.")
print(f"cell edges in wall plane: {edge_y:.1f} and {edge_z:.1f} angstrom")
print(f"half-period thickness d: {thickness:.1f} angstrom")
print(f"wall area per cell A: {area:.1f} angstrom^2")
print(f"f.u. per half-period n: {n_fu}")
print(f"f.u. per Pbca cell: {2 * n_fu}")
print(f"walls per Pbca cell: {n_walls}")
print(f"volume per f.u.: {omega:.2f} angstrom^3")
print(f"energy of Pbca cell relative to Pca2_1: {-2*n_fu*delta:.1f} meV")
print(f"energy per wall and cell area: {sigma * area:.1f} meV")
print(f"wall energy sigma_eff: {sigma:.2f} meV/angstrom^2")
print(f"wall energy sigma_eff: {sigma_si:.1f} mJ/m^2")
print(f"wrong value with one wall per cell: {2*sigma:.2f} meV/angstrom^2")
for m, value in domain_energies:
    print(f"no interaction, domain of {m} half-periods: {value:.1f} meV/f.u.")
print(f"chain coupling J1: {j1:.1f} meV")
for label, j2, dense, double, isolated, interaction in results:
    print(f"interaction {label}: J2 = {j2:.1f} meV")
    print(f"  dense array, per wall: {dense:.1f} meV")
    print(f"  domains of 2 half-periods, per wall: {double:.1f} meV")
    print(f"  isolated wall: {isolated:.1f} meV")
    print(f"  interaction A*u per wall: {interaction:.1f} meV")
    print(f"  isolated wall energy: {isolated/area:.2f} meV/angstrom^2")
print(f"J2 at which isolated wall costs nothing: {j2_critical:.1f} meV")
print(f"A*u at that point: {critical_interaction:.1f} meV per wall")
print("finished without a failed check")
```

Running it gives:

```
energy advantage of Pbca: 30.0 meV per f.u.
cell edges in wall plane: 5.0 and 5.0 angstrom
half-period thickness d: 5.0 angstrom
wall area per cell A: 25.0 angstrom^2
f.u. per half-period n: 4
f.u. per Pbca cell: 8
walls per Pbca cell: 2
volume per f.u.: 31.25 angstrom^3
energy of Pbca cell relative to Pca2_1: -240.0 meV
energy per wall and cell area: -120.0 meV
wall energy sigma_eff: -4.80 meV/angstrom^2
wall energy sigma_eff: -76.9 mJ/m^2
wrong value with one wall per cell: -9.60 meV/angstrom^2
no interaction, domain of 1 half-periods: -30.0 meV/f.u.
no interaction, domain of 2 half-periods: -15.0 meV/f.u.
no interaction, domain of 4 half-periods: -7.5 meV/f.u.
chain coupling J1: 60.0 meV
interaction none: J2 = 0.0 meV
  dense array, per wall: -120.0 meV
  domains of 2 half-periods, per wall: -120.0 meV
  isolated wall: -120.0 meV
  interaction A*u per wall: 0.0 meV
  isolated wall energy: -4.80 meV/angstrom^2
interaction repulsive: J2 = 10.0 meV
  dense array, per wall: -120.0 meV
  domains of 2 half-periods, per wall: -160.0 meV
  isolated wall: -160.0 meV
  interaction A*u per wall: 40.0 meV
  isolated wall energy: -6.40 meV/angstrom^2
interaction attractive: J2 = -40.0 meV
  dense array, per wall: -120.0 meV
  domains of 2 half-periods, per wall: 40.0 meV
  isolated wall: 40.0 meV
  interaction A*u per wall: -160.0 meV
  isolated wall energy: 1.60 meV/angstrom^2
J2 at which isolated wall costs nothing: -30.0 meV
A*u at that point: -120.0 meV per wall
finished without a failed check
```
